# Why Fixed Charge Prevents Pull-In of an Ideal Air-Gap Plate: test program

```python
# RESULT UNDER TEST
# A rigid plate (area A, spring k, rest gap g) moves by x towards an electrode.
# Fixed charge Q: force Q^2/(2 eps0 A), net stiffness k, no pull-in.
# Fixed voltage V: net stiffness k(g-3x)/(g-x), pull-in at x = g/3 and
# V_PI = sqrt(8 k g^3/(27 eps0 A)).
# Also tested: stray capacitance, fringing, tilt, bending, surface attraction.
# All quantities are in SI units unless a name or a printed label says otherwise.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0 as eps0, e, hbar, m_e
from scipy.integrate import quad, solve_ivp

width, length, gap, k = 2e-6, 20e-6, 100e-9, 60.0
area = width * length
C0 = eps0 * area / gap
nm = 1e-9


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


def cap(x):
    return eps0 * area / (gap - x)


def slope(f, x, h=2e-4 * gap):
    return (f(x + h) - f(x - h)) / (2 * h)


def curvature(f, x, h=2e-4 * gap):
    return (f(x + h) - 2 * f(x) + f(x - h)) / h**2


def charge_eq(x):
    return np.sqrt(2 * eps0 * area * k * x)


def voltage_eq(x):
    return charge_eq(x) / cap(x)


V_pi = np.sqrt(8 * k * gap**3 / (27 * eps0 * area))
Q_third, Q_contact = charge_eq(gap / 3), charge_eq(gap)

# Coulomb sum over rings of a very wide charged disc: its normal field,
# in units of sigma/(2 eps0), is the same at different small distances.
for d_nm in (100.0, 20.0):
    field_ratio = quad(lambda s: d_nm * np.exp(2 * s)
                       / (np.exp(2 * s) + d_nm**2)**1.5,
                       np.log(1e-2), np.log(1e6), limit=300)[0]
    assert abs(field_ratio - 1) < 2e-4  # finite disc radius

# Energies from their definitions; the battery term is minus V times charge.
stiffness_rows = []
for fraction in (0.2, 1 / 3, 0.5, 0.8):
    x = fraction * gap
    Q, V = charge_eq(x), voltage_eq(x)

    def energy_Q(y):
        return Q**2 / (2 * cap(y)) + k * y**2 / 2

    def energy_V(y):
        return cap(y) * V**2 / 2 - V * (cap(y) * V) + k * y**2 / 2

    assert abs(slope(energy_Q, x)) < 1e-5 * k * gap
    assert abs(slope(energy_V, x)) < 1e-5 * k * gap
    kQ, kV = curvature(energy_Q, x), curvature(energy_V, x)
    assert abs(kQ - k) < 1e-3 * k
    assert abs(kV - k * (gap - 3 * x) / (gap - x)) < 1e-3 * k
    # The electrical force gradient at fixed V comes from charge inflow alone.
    inflow = slope(lambda y: cap(y) * V, x)
    assert abs((k - kV) - Q / (eps0 * area) * inflow) < 1e-3 * k
    stiffness_rows.append((x, Q, V, kQ, k * (gap - 3 * x) / (gap - x)))


# Number of equilibria just below and just above the pull-in voltage.
def count_equilibria(V):
    load = eps0 * area * V**2 / (2 * k * gap**3)
    r = np.roots([1, -2, 1, -load])
    return int(np.sum((abs(r.imag) < 1e-9) & (r.real > 0) & (r.real < 1)))


assert count_equilibria(0.999 * V_pi) == 2
assert count_equilibria(1.001 * V_pi) == 0
u = np.linspace(1e-6, 1 - 1e-6, 200001)
volts = voltage_eq(u * gap)
assert abs(volts.max() / V_pi - 1) < 1e-6
assert abs(u[volts.argmax()] - 1 / 3) < 1e-4


# Damped motion after a small push from an equilibrium at mid-gap.
def run(fixed_voltage):
    def rhs(t, s):
        pull = 0.5 * (0.25 / (1 - s[0])**2 if fixed_voltage else 1.0)
        return [s[1], pull - s[0] - s[1]]

    def near_contact(t, s):
        return s[0] - 0.99
    near_contact.terminal = True
    return solve_ivp(rhs, (0, 60), [0.51, 0.0], events=near_contact,
                     rtol=1e-8, atol=1e-10)


run_Q, run_V = run(False), run(True)
assert run_Q.status == 0 and abs(run_Q.y[0, -1] - 0.5) < 1e-5
assert run_V.status == 1 and run_V.y[0, -1] > 0.98


# Stray capacitance c*C0 in parallel, total charge isolated.
def total_charge(c):
    return (cap(u * gap) + c * C0) * volts


assert np.all(np.diff(total_charge(0.4)) > 0)
for c in (0.6, 1.0, 2.0, 1e6):
    assert abs(u[total_charge(c).argmax()] - (c + 1) / (3 * c)) < 1e-3
for fraction, sign in ((0.60, 1), (0.73, -1)):
    x = fraction * gap
    Qt = (cap(x) + C0) * voltage_eq(x)
    bend = curvature(lambda y: Qt**2 / (2 * (cap(y) + C0)) + k * y**2 / 2, x)
    assert sign * bend > 0

# Tilt of a rigid plate held by a spring k/2 at each end, charge fixed.
nodes, weights = np.polynomial.legendre.leggauss(40)


def tilt_energy(x, angle):
    local_gap = gap - x - angle * nodes * length / 2
    C = eps0 * width * np.sum(weights / local_gap) * length / 2
    springs = sum(k / 4 * (x + s * angle * length / 2)**2 for s in (-1, 1))
    return charge_eq(x)**2 / (2 * C) + springs


for fraction, sign in ((0.59, 1), (0.61, -1)):
    x = fraction * gap
    small_angle = 0.02 * (gap - x) / (length / 2)
    assert sign * (tilt_energy(x, small_angle) - tilt_energy(x, 0.0)) > 0

# Clamped bridge with centre deflection b*gap and shape (1 - cos)/2.
b = np.linspace(0.001, 0.95, 1900)
shape = (1 - np.cos(2 * np.pi * np.arange(1000) / 1000)) / 2
C_rel = np.mean(1 / (1 - b[:, None] * shape[None, :]), axis=1)
bridge_Q2 = b / -np.gradient(1 / C_rel, b)
bridge_V2 = b / np.gradient(C_rel, b)
bridge_limit_Q = b[5:-5][bridge_Q2[5:-5].argmax()]
bridge_limit_V = b[5:-5][bridge_V2[5:-5].argmax()]
assert abs(bridge_limit_Q - 2 / 3) < 3e-3
assert abs(bridge_limit_V - 2 / 5) < 3e-3

# Centre stiffness of a uniformly loaded clamped bridge from the beam equation.
s, Ls, EI, q = sp.symbols("s L EI q", positive=True)
a = sp.symbols("a0:4")
beam = q * s**4 / (24 * EI) + sum(a[i] * s**i for i in range(4))
ends = [f.subs(s, p) for f in (beam, sp.diff(beam, s)) for p in (0, Ls)]
beam = beam.subs(sp.solve(ends, a, dict=True)[0])
k_symbolic = sp.simplify(q * Ls / beam.subs(s, Ls / 2))
modulus, thickness = 120e9, 400e-9
k_bridge = float(k_symbolic.subs({EI: modulus * width * thickness**3 / 12,
                                  Ls: length}))
assert abs(k_bridge / (32 * modulus * width * thickness**3 / length**3) - 1) < 1e-9


# Thin strip over a ground plane: charge panels and their images.
def strip_capacitance(d, n=300):
    edges = -width / 2 * np.cos(np.pi * np.arange(n + 1) / n) / d
    mid = (edges[1:] + edges[:-1]) / 2
    t = edges[None, :] - mid[:, None]
    direct = t * np.log(abs(t)) - t
    image = t * np.log(t**2 + 4) / 2 - t + 2 * np.arctan(t / 2)
    matrix = np.diff(image - direct, axis=1) / (2 * np.pi)
    return np.sum(np.linalg.solve(matrix, np.ones(n)) * np.diff(edges))


def strip_formula(d):
    return width / d + 2 / np.pi * (1 + np.log(np.pi * width / d))


for d in (gap, gap / 2):
    assert abs(strip_capacitance(d) / strip_formula(d) - 1) < 0.01
fringe_share = strip_capacitance(gap) / (width / gap) - 1
travel = np.linspace(0.001, 0.901, 9001) * gap
elastance_slope = -np.gradient(1 / strip_formula(gap - travel), travel)
fringe_stiffness = 1 - travel * np.gradient(np.log(elastance_slope), travel)
fringe_min = fringe_stiffness[5:-5].min()
assert fringe_min > 0

# Van der Waals attraction between flat faces, charge fixed.
hamaker = 4e-19
d_snap = (hamaker * area / (2 * np.pi * k))**0.25
d_grid = np.linspace(3 * nm, gap, 200001)
needed_force = k * (gap - d_grid) - hamaker * area / (6 * np.pi * d_grid**3)
assert abs(d_grid[needed_force.argmax()] / d_snap - 1) < 1e-3

# Tunnelling exponent across the gap left at that point, at the contact charge.
work = 4.5 * e
field = Q_contact / (eps0 * area)
reach = min(d_snap, work / (e * field))
exponent = 2 * quad(lambda r: np.sqrt(2 * m_e * max(work - e * field * r * nm, 0))
                    / hbar * nm, 0, reach / nm)[0]
closed = (4 * np.sqrt(2 * m_e) / (3 * hbar * e * field)
          * (work**1.5 - max(work - e * field * reach, 0)**1.5))
assert abs(exponent / closed - 1) < 1e-6

show("Plate width", width * 1e6, "um")
show("Plate length", length * 1e6, "um")
show("Rest gap g", gap / nm, "nm")
show("Spring stiffness k", k, "N/m")
show("Bridge thickness for stiffness check", thickness / nm, "nm")
show("Bridge modulus, rough", modulus / 1e9, "GPa")
show("Bridge centre stiffness, rough", k_bridge, "N/m", 2)
show("Rest capacitance C0", C0 * 1e15, "fF")
show("Pull-in voltage V_PI", V_pi, "V")
show("Travel at voltage pull-in", gap / 3 / nm, "nm")
show("Charge at g/3", Q_third * 1e15, "fC")
show("Charge at contact", Q_contact * 1e15, "fC")
show("Field at voltage pull-in", Q_third / (eps0 * area) / 1e8, "MV/cm")
show("Field at contact charge", field / 1e8, "MV/cm")
print("x (nm), Q (fC), V (V), k at fixed Q, k at fixed V (N/m)")
for x, Q, V, kQ, kV in stiffness_rows:
    print(f"{x/nm:.2f}, {Q*1e15:.2f}, {V:.3f}, {kQ:.2f}, {kV + 0.0:.2f}")
x1, x2 = 50 * nm, 51 * nm
Q1, V1 = charge_eq(x1), voltage_eq(x1)
force1 = Q1**2 / (2 * eps0 * area)
force2_V = (cap(x2) * V1)**2 / (2 * eps0 * area)
force2_Q = slope(lambda y: -Q1**2 / (2 * cap(y)), x2)
assert abs(force2_Q - force1) < 1e-6 * force1
print("Push from x = 50 nm to 51 nm:")
show("  force before push", force1 * 1e9, "nN")
show("  rise of spring force", k * (x2 - x1) * 1e9, "nN")
show("  rise of pull at fixed V", (force2_V - force1) * 1e9, "nN")
print(f"  rise of pull at fixed Q: {abs(force2_Q - force1)*1e9:.2f} nN")
show("  charge inflow at fixed V", (cap(x2) * V1 / Q1 - 1) * 100, "%", 3)
show("  voltage drop at fixed Q", (1 - Q1 / cap(x2) / V1) * 100, "%", 3)
show("Stray capacitance limit C0/2", C0 / 2 * 1e15, "fF")
show("Wiring capacitance, rough", 0.2, "fF/um")
show("Wire length reaching that limit", C0 / 2 * 1e15 / 0.2, "um", 2)
show("Pull-in travel for stray = C0", 2 / 3 * gap / nm, "nm")
show("Fringe capacitance at rest gap", fringe_share * 100, "% of C0", 3)
show("Least stiffness/k with fringe, to 90 nm", fringe_min, "(ratio)", 2)
show("Tilt limit, end springs, fixed Q", 0.6 * gap / nm, "nm")
show("Bridge centre limit, fixed Q", bridge_limit_Q * gap / nm, "nm", 3)
show("Bridge centre limit, fixed V", bridge_limit_V * gap / nm, "nm", 3)
show("Hamaker constant, rough", hamaker * 1e19, "x 1e-19 J")
show("Gap at van der Waals snap, fixed Q", d_snap / nm, "nm", 2)
show("Stable travel left by it", (gap - d_snap) / nm, "nm", 2)
show("Work function, rough", work / e, "eV")
show("Tunnelling exponent at snap gap", exponent, "(pure number)", 2)
print("all good")
```

It prints:

```
Plate width: 2 um
Plate length: 20 um
Rest gap g: 100 nm
Spring stiffness k: 60 N/m
Bridge thickness for stiffness check: 400 nm
Bridge modulus, rough: 120 GPa
Bridge centre stiffness, rough: 61 N/m
Rest capacitance C0: 3.542 fF
Pull-in voltage V_PI: 7.085 V
Travel at voltage pull-in: 33.33 nm
Charge at g/3: 37.64 fC
Charge at contact: 65.19 fC
Field at voltage pull-in: 1.063 MV/cm
Field at contact charge: 1.841 MV/cm
x (nm), Q (fC), V (V), k at fixed Q, k at fixed V (N/m)
20.00, 29.15, 6.586, 60.00, 30.00
33.33, 37.64, 7.085, 60.00, 0.00
50.00, 46.10, 6.508, 60.00, -60.00
80.00, 58.31, 3.293, 60.00, -420.00
Push from x = 50 nm to 51 nm:
  force before push: 3000 nN
  rise of spring force: 60 nN
  rise of pull at fixed V: 123.7 nN
  rise of pull at fixed Q: 0.00 nN
  charge inflow at fixed V: 2.04 %
  voltage drop at fixed Q: 2 %
Stray capacitance limit C0/2: 1.771 fF
Wiring capacitance, rough: 0.2 fF/um
Wire length reaching that limit: 8.9 um
Pull-in travel for stray = C0: 66.67 nm
Fringe capacitance at rest gap: 16.8 % of C0
Least stiffness/k with fringe, to 90 nm: 0.67 (ratio)
Tilt limit, end springs, fixed Q: 60 nm
Bridge centre limit, fixed Q: 66.7 nm
Bridge centre limit, fixed V: 40 nm
Hamaker constant, rough: 4 x 1e-19 J
Gap at van der Waals snap, fixed Q: 14 nm
Stable travel left by it: 86 nm
Work function, rough: 4.5 eV
Tunnelling exponent at snap gap: 2.6e+02 (pure number)
all good
```
